# Mollow's transformation: a coherent mode as a classical drive plus vacuum: verification in Python

```python
"""Test of Mollow's transformation for a two-level emitter and one field mode.

Result under test: if psi(t) starts as |ground>|alpha> and obeys
    H = H_A + hbar w N - d E,   E = i Ef (a - a^dagger),   N = a^dagger a,
then psi(t) = D(beta(t)) psi'(t), beta(t) = alpha exp(-i w t), where psi' starts
as |ground>|0> and obeys H - d E_cl(t), E_cl = i Ef (beta - conj(beta)).
D(beta) = exp(beta a^dagger - conj(beta) a) is the displacement operator,
Ef = sqrt(hbar w / (2 eps0 V)) the field per photon, d = mu sigma_x the dipole,
g = mu Ef / hbar the coupling. A coupling with a square term is tested too.
Inside the program time is in fs and H/hbar is in rad/fs.
The original problem is diagonalized; the driven one is integrated in time.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh, expm
from scipy.special import gammaln

FS = 1e-15
photon_energy_eV = 2.0
transition_energy_eV = 2.0
dipole_e_nm = 0.2
volume_nm3 = 1000.0
alpha_main = 4.0

omega = photon_energy_eV * const.e / const.hbar * FS
omega_emitter = transition_energy_eV * const.e / const.hbar * FS
dipole = dipole_e_nm * const.e * 1e-9


def field_per_photon(volume):
    """Field per photon in V/m for a volume in nm^3."""
    energy = photon_energy_eV * const.e
    return np.sqrt(energy / (2 * const.epsilon_0 * volume * 1e-27))


def coupling_rate(volume):
    return dipole * field_per_photon(volume) / const.hbar * FS


lowering = np.array([[0, 1], [0, 0]], dtype=complex)  # basis: ground, excited
sigma_x = lowering + lowering.conj().T
sigma_y = 1j * (lowering.conj().T - lowering)
excited_projector = np.diag([0.0, 1.0])


def annihilation(size):
    return np.diag(np.sqrt(np.arange(1, size)), 1).astype(complex)


def model(size, g, square_term=False):
    """Return H/hbar, emitter coupling, quadrature X, square rate, phase of X."""
    a = annihilation(size)
    phase = 1.0 if square_term else 1j
    emitter = sigma_y if square_term else -sigma_x
    square_rate = g**2 / omega_emitter if square_term else 0.0
    x_mode = phase * a + np.conj(phase) * a.conj().T
    x_full = np.kron(np.eye(2), x_mode)
    h = omega_emitter * np.kron(excited_projector, np.eye(size))
    h = h + omega * np.kron(np.eye(2), np.diag(np.arange(size)))
    h = h + g * np.kron(emitter, x_mode) + square_rate * x_full @ x_full
    return h, np.kron(emitter, np.eye(size)), x_full, square_rate, phase


def coherent_state(alpha, size):
    """Coherent state from its number-state series."""
    n = np.arange(size)
    log_size = -abs(alpha)**2 / 2 + n * np.log(abs(alpha)) - gammaln(n + 1) / 2
    return np.exp(log_size + 1j * n * np.angle(alpha))


def ground_times(mode_state):
    return np.kron(np.array([1.0, 0.0]), mode_state).astype(complex)


def vacuum(size):
    return np.eye(size)[0]


def evolve_original(h, state, durations):
    """Exact evolution with a time-independent Hamiltonian."""
    energies, vectors = eigh(h)
    amplitudes = vectors.conj().T @ state
    return [vectors @ (np.exp(-1j * energies * t) * amplitudes) for t in durations]


def evolve_driven(state, start, times, size, g, alpha, square_term=False):
    """Integrate the driven equation; size 1 means that the mode is dropped."""
    h, emitter, x_full, rate, phase = model(size, g, square_term)
    generator = -1j * h
    drive = -1j * (g * emitter + 2 * rate * x_full)

    def derivative(t, y):
        x_cl = 2 * np.real(phase * alpha * np.exp(-1j * omega * t))
        return generator @ y + x_cl * (drive @ y) - 1j * rate * x_cl**2 * y

    states, now, y = [], start, state.astype(complex)
    for t in times:
        solution = solve_ivp(derivative, (now, t), y, method="DOP853",
                             rtol=1e-10, atol=1e-12)
        assert solution.success
        y, now = solution.y[:, -1], t
        states.append(y)
    return states


def displacement(beta, size):
    a = annihilation(size)
    return expm(beta * a.conj().T - np.conj(beta) * a)


def restore(state, small, large, beta):
    """Pad a driven-frame state to a larger mode space and displace it."""
    padded = np.zeros((2, large), dtype=complex)
    padded[:, :small] = state.reshape(2, small)
    return (padded @ displacement(beta, large).T).ravel()


def excited_population(state):
    return np.sum(np.abs(state.reshape(2, -1)[1])**2)


def mode_means(state):
    """Mean of a and mean of N."""
    s = state.reshape(2, -1)
    a = annihilation(s.shape[1])
    lowered = s @ a.T
    return np.vdot(s, lowered), np.vdot(lowered, lowered).real


large, small = 120, 40
g_main = coupling_rate(volume_nm3)
ef_main = field_per_photon(volume_nm3)

# Displacement identities, checked on low number states away from the cutoff.
a_large = annihilation(large)
number_large = np.diag(np.arange(large)).astype(complex)
t_check, step, low = 0.37, 1e-4, 10
beta_check = alpha_main * np.exp(-1j * omega * t_check)
d_now = displacement(beta_check, large)
shift_error = np.max(np.abs((d_now.conj().T @ a_large @ d_now
                             - a_large - beta_check * np.eye(large))[:low, :low]))
d_plus = displacement(alpha_main * np.exp(-1j * omega * (t_check + step)), large)
d_minus = displacement(alpha_main * np.exp(-1j * omega * (t_check - step)), large)
d_dagger_rate = (d_plus - d_minus).conj().T / (2 * step)
frame_term = 1j * d_dagger_rate @ d_now
free_part = frame_term + omega * d_now.conj().T @ number_large @ d_now
free_error = np.max(np.abs((free_part - omega * number_large)[:low, :low]))
series_state = coherent_state(alpha_main, large)
coherent_error = np.linalg.norm(displacement(alpha_main, large)[:, 0] - series_state)
assert shift_error < 1e-8
assert free_error < 1e-3  # central difference with a finite step
assert coherent_error < 1e-8

# The classical field is the mean free field of the coherent state.
for t in (0.2, 0.9, 1.7):
    free_state = np.exp(-1j * omega * np.arange(large) * t) * series_state
    mean_field = np.vdot(free_state, 1j * (a_large - a_large.conj().T) @ free_state)
    assert abs(mean_field - 2 * alpha_main * np.sin(omega * t)) < 1e-9

# Main comparison.
times = [10.0, 20.0, 30.0, 40.0]
h_large = model(large, g_main)[0]
original = evolve_original(h_large, ground_times(series_state), times)
driven = evolve_driven(ground_times(vacuum(small)), 0.0, times,
                       small, g_main, alpha_main)
classical = evolve_driven(ground_times(vacuum(1)), 0.0, times,
                          1, g_main, alpha_main)
rows, state_errors = [], []
for t, psi, psi_d, phi in zip(times, original, driven, classical):
    beta = alpha_main * np.exp(-1j * omega * t)
    state_errors.append(np.linalg.norm(psi - restore(psi_d, small, large, beta)))
    mean_a, photons_d = mode_means(psi_d)
    photons = mode_means(psi)[1]
    shifted = abs(beta)**2 + 2 * np.real(np.conj(beta) * mean_a) + photons_d
    distance = np.linalg.norm(psi_d - np.kron(phi, vacuum(small)))
    populations = [excited_population(s) for s in (psi, psi_d, phi)]
    assert abs(populations[0] - populations[1]) < 1e-6
    assert abs(photons - shifted) < 1e-5
    assert distance <= g_main * t + 1e-7
    assert photons_d <= (g_main * t)**2 + 1e-7
    rows.append((t, *populations, photons, photons_d, distance, g_main * t))
assert max(state_errors) < 1e-6
assert max(abs(r[1] - r[3]) for r in rows) > 0.01  # the mode cannot be dropped here

# Two-time dipole correlation <sigma_plus(20 fs) sigma_minus(10 fs)>.
lower_large = np.kron(lowering, np.eye(large))
lower_small = np.kron(lowering, np.eye(small))
later = evolve_original(h_large, lower_large @ original[0], [10.0])[0]
correlation_original = np.vdot(lower_large @ original[1], later)
later_d = evolve_driven(lower_small @ driven[0], 10.0, [20.0],
                        small, g_main, alpha_main)[0]
correlation_driven = np.vdot(lower_small @ driven[1], later_d)
assert abs(correlation_original - correlation_driven) < 1e-6

# Coupling with a square term, and a complex coherent amplitude.
alpha_complex = alpha_main * np.exp(0.7j)
h_square = model(large, g_main, True)[0]
psi_square = evolve_original(
    h_square, ground_times(coherent_state(alpha_complex, large)), [20.0])[0]
driven_square = evolve_driven(ground_times(vacuum(small)), 0.0, [20.0],
                              small, g_main, alpha_complex, True)[0]
beta_square = alpha_complex * np.exp(-1j * omega * 20.0)
square_error = np.linalg.norm(
    psi_square - restore(driven_square, small, large, beta_square))
assert square_error < 1e-6

# Classical limit: alpha and V grow while alpha^2/V stays fixed.
grid = np.arange(1.0, 11.0)
classical_grid = evolve_driven(ground_times(vacuum(1)), 0.0, grid,
                               1, g_main, alpha_main)
classical_population = np.array([excited_population(s) for s in classical_grid])
limit_rows = []
for alpha in (4.0, 8.0, 16.0):
    size = int(alpha**2 + 10 * alpha + 40)
    volume = volume_nm3 * (alpha / alpha_main)**2
    h = model(size, coupling_rate(volume))[0]
    states = evolve_original(h, ground_times(coherent_state(alpha, size)), grid)
    quantum_population = np.array([excited_population(s) for s in states])
    rms = np.sqrt(np.mean((quantum_population - classical_population)**2))
    limit_rows.append((alpha, volume, rms))
limit_ratio = limit_rows[1][2] / limit_rows[2][2]
assert abs(limit_ratio - 4) < 0.3  # next order in 1/alpha^2 is still present

print(f"photon energy = {photon_energy_eV:.1f} eV")
print(f"transition energy = {transition_energy_eV:.1f} eV")
print(f"transition dipole = {dipole_e_nm:.1f} e nm")
print(f"mode volume V = {volume_nm3:.0f} nm^3")
print(f"coherent amplitude alpha = {alpha_main:.1f}")
print(f"initial mean photon number = {alpha_main**2:.1f}")
print(f"angular frequency omega = {omega:.5f} rad/fs")
print(f"field per photon = {ef_main:.5e} V/m")
print(f"classical field amplitude = {2 * ef_main * alpha_main:.5e} V/m")
print(f"coupling g = {g_main:.6f} rad/fs")
print(f"coupling energy hbar g = {dipole * ef_main / const.e:.6f} eV")
print(f"resonant Rabi frequency 2 g alpha = {2 * g_main * alpha_main:.5f} rad/fs")
print(f"Rabi period = {np.pi / (g_main * alpha_main):.3f} fs")
print(f"number states kept: original {large}, driven frame {small}")
print(f"error of D^dagger a D = a + beta: {shift_error:.1e}")
print(f"error of free-part cancellation: {free_error:.1e} rad/fs")
print(f"error of D|0> = |alpha>: {coherent_error:.1e}")
print("excited population: original, driven + mode, classical only")
for r in rows:
    print(f"  t = {r[0]:.0f} fs: {r[1]:.6f}, {r[2]:.6f}, {r[3]:.6f}")
print("mean photon number: original frame, driven frame, bound (gt)^2")
for r in rows:
    print(f"  t = {r[0]:.0f} fs: {r[4]:.5f}, {r[5]:.5f}, {r[7]**2:.5f}")
print("distance of driven state from classical-only state, bound gt")
for r in rows:
    print(f"  t = {r[0]:.0f} fs: {r[6]:.5f}, {r[7]:.5f}")
print(f"largest state-vector error, phase included = {max(state_errors):.1e}")
print("correlation <sigma_plus(20 fs) sigma_minus(10 fs)>")
print(f"  original: {correlation_original:.6f}")
print(f"  driven + mode: {correlation_driven:.6f}")
print(f"state-vector error with square term, 20 fs = {square_error:.1e}")
print("rms population error of classical-only model, 1 to 10 fs")
for alpha, volume, rms in limit_rows:
    print(f"  alpha = {alpha:.0f}, V = {volume:.0f} nm^3: {rms:.3e}")
print(f"error ratio, alpha = 8 to alpha = 16: {limit_ratio:.3f}")
print("OK")
```

Printed output:

```
photon energy = 2.0 eV
transition energy = 2.0 eV
transition dipole = 0.2 e nm
mode volume V = 1000 nm^3
coherent amplitude alpha = 4.0
initial mean photon number = 16.0
angular frequency omega = 3.03853 rad/fs
field per photon = 1.34518e+08 V/m
classical field amplitude = 1.07615e+09 V/m
coupling g = 0.040874 rad/fs
coupling energy hbar g = 0.026904 eV
resonant Rabi frequency 2 g alpha = 0.32699 rad/fs
Rabi period = 19.215 fs
number states kept: original 120, driven frame 40
error of D^dagger a D = a + beta: 1.1e-14
error of free-part cancellation: 8.7e-04 rad/fs
error of D|0> = |alpha>: 1.6e-15
excited population: original, driven + mode, classical only
  t = 10 fs: 0.953605, 0.953605, 0.990726
  t = 20 fs: 0.144772, 0.144772, 0.012657
  t = 30 fs: 0.715185, 0.715185, 0.958796
  t = 40 fs: 0.399676, 0.399676, 0.077040
mean photon number: original frame, driven frame, bound (gt)^2
  t = 10 fs: 15.04903, 0.05963, 0.16707
  t = 20 fs: 15.84513, 0.16703, 0.66827
  t = 30 fs: 15.28500, 0.39667, 1.50360
  t = 40 fs: 15.63424, 0.68336, 2.67307
distance of driven state from classical-only state, bound gt
  t = 10 fs: 0.24559, 0.40874
  t = 20 fs: 0.38560, 0.81748
  t = 30 fs: 0.61445, 1.22621
  t = 40 fs: 0.74080, 1.63495
largest state-vector error, phase included = 4.7e-10
correlation <sigma_plus(20 fs) sigma_minus(10 fs)>
  original: 0.035269-0.057323j
  driven + mode: 0.035269-0.057323j
state-vector error with square term, 20 fs = 1.5e-10
rms population error of classical-only model, 1 to 10 fs
  alpha = 4, V = 1000 nm^3: 1.974e-02
  alpha = 8, V = 4000 nm^3: 4.970e-03
  alpha = 16, V = 16000 nm^3: 1.245e-03
error ratio, alpha = 8 to alpha = 16: 3.993
OK
```
